# Why depolarization spares the primary distortion of an improper ferroelectric: a program that tests the result

```python
"""
Result under test: depolarization lowers the polarization P of an improper
ferroelectric film but cannot remove a self-sustaining primary distortion Q,
whereas it can remove the whole distortion of a proper ferroelectric.
Both films are taken as uniformly polarized, without domains, and the states
compared are those of lowest energy; metastable states may persist further.

Improper energy density, with (qx, qy) = Q (cos phi, sin phi):
 f = -a Q^2/2 + b Q^4/4 + c Q^6/6 + w Q^6 cos(3phi)^2/2
     - g Q^3 P cos(3phi) + (A + kappa) P^2/2
Proper energy density: f = -(alpha - kappa) P^2/2 + beta P^4/4
kappa: depolarization stiffness; s: interface thickness / its permittivity.
Units: energy density GJ/m^3, P C/m^2, fields GV/m, stiffness GV m/C,
lengths nm; Q is dimensionless.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize, minimize_scalar, brentq

EPS = epsilon_0 * 1e9            # vacuum permittivity in C/(GV m)
eps_b, eps_layer, layer_total = 5.0, 10.0, 1.0
s = layer_total / eps_layer
a, b, c, g, A = 2.0, 1.6, 0.4, 1.0, 10.0
alpha = 1.0


def kappa_formula(d):
    return 1 / (EPS * (eps_b + d / s))


def thickness_for(kappa):
    return s * (1 / (EPS * kappa) - eps_b)


def poisson_stack(d, P, cells=12):
    """Solve div D = 0 in layer/film/layer with both electrodes at 0 V."""
    widths = np.repeat([layer_total / 2, d, layer_total / 2], cells) / cells
    eps = EPS * np.repeat([eps_layer, eps_b, eps_layer], cells)
    pol = np.repeat([0.0, P, 0.0], cells)
    n = len(widths)
    # E = -(V[i+1]-V[i])/width, D = eps E + pol, D equal in adjacent cells
    grad = np.zeros((n, n + 1))
    for i in range(n):
        grad[i, i], grad[i, i + 1] = 1 / widths[i], -1 / widths[i]
    D_matrix = eps[:, None] * grad
    M = np.diff(D_matrix, axis=0)[:, 1:-1]
    V = np.zeros(n + 1)
    V[1:-1] = np.linalg.solve(M, -np.diff(pol))
    E = grad @ V
    energy = 0.5 * np.sum(eps * E**2 * widths) / d
    return E[cells + cells // 2], energy


def improper_energy(v, kappa, a_=a, b_=b, w=0.0):
    qx, qy, P = v[0], v[1], 0.1 * v[2]
    q2 = qx**2 + qy**2
    cubic = qx**3 - 3 * qx * qy**2
    return (-a_ * q2 / 2 + b_ * q2**2 / 4 + c * q2**3 / 6
            + w * cubic**2 / 2 - g * cubic * P + (A + kappa) * P**2 / 2)


def ground_state(kappa, a_=a, b_=b, w=0.0):
    """Direct minimization over qx, qy and P; returns Q, |P|, energy."""
    starts = [(0.01, 0.004, 0.0), (1.1, 0.05, 1.0), (0.02, 1.0, 0.02),
              (0.9, 0.4, 0.2), (1.6, 0.03, 3.0)]
    runs = [minimize(improper_energy, x0, args=(kappa, a_, b_, w),
                     method="BFGS", jac="3-point", options={"gtol": 1e-8})
            for x0 in starts]
    best = min(runs, key=lambda r: r.fun)
    return np.hypot(best.x[0], best.x[1]), abs(0.1 * best.x[2]), best.fun


def polar_formula(kappa, w=0.0):
    C = c - 3 * (g**2 / (A + kappa) - w)
    Q = np.sqrt(2 * a / (b + np.sqrt(b**2 + 4 * a * C)))
    return Q, g * Q**3 / (A + kappa)


def proper_P(kappa, alpha_, beta_):
    f = lambda P: -(alpha_ - kappa) * P**2 / 2 + beta_ * P**4 / 4
    return minimize_scalar(f, bounds=(0, 0.5), method="bounded",
                           options={"xatol": 1e-9}).x


# Electrostatics: field and stored energy from the discretized stack
for d in (1.0, 7.0, 60.0):
    E, stored = poisson_stack(d, 0.13)
    assert abs(-E / 0.13 / kappa_formula(d) - 1) < 1e-8
    assert abs(stored / (0.5 * kappa_formula(d) * 0.13**2) - 1) < 1e-8
kappa_max = 1 / (EPS * eps_b)

# Bulk and P-clamped reference states
Q0, P0, f_bulk = ground_state(0.0)
clamped = minimize_scalar(lambda q: improper_energy((q, 0, 0), 0.0),
                          bounds=(0, 3), method="bounded",
                          options={"xatol": 1e-10})
Q_star, f_star = clamped.x, clamped.fun
assert f_star < 0
beta = alpha / P0**2

print(f"a, b, c = {a}, {b}, {c} GJ/m^3; g = {g} GV/m; A = {A} GV m/C")
print(f"proper: alpha = {alpha} GV m/C, beta = {beta:.2f} GV m^5/C^3")
print(f"eps_b = {eps_b}, eps_layer = {eps_layer}, "
      f"layers total = {layer_total} nm, s = {s} nm")
print(f"largest kappa = {kappa_max:.3f} GV m/C")
print(f"bulk improper: Q = {Q0:.4f}, P = {P0:.4f} C/m^2, "
      f"f = {f_bulk:.4f} GJ/m^3")
print(f"P clamped to zero: Q* = {Q_star:.4f}, f = {f_star:.4f} GJ/m^3")

# Thickness dependence, including the largest possible kappa
print("d (nm) | kappa (GV m/C) | improper P (C/m^2), P/P0, Q | "
      "proper P (C/m^2)")
previous_Q, previous_P = Q0, P0
for d in (100.0, 20.0, 10.0, 5.0, 2.0, 1.0, 0.0):
    k = kappa_formula(d)
    Q, P, f = ground_state(k)
    Qf, Pf = polar_formula(k)
    assert abs(Q - Qf) < 2e-5 and abs(P - Pf) < 2e-5
    assert Q_star < Q < previous_Q and 0 < P < previous_P
    assert f < f_star and P > g * Q_star**3 / (A + k)
    Pp = proper_P(k, alpha, beta)
    assert abs(Pp - np.sqrt(max(0, (alpha - k) / beta))) < 1e-6
    name = f"{d:g}" if d else "limit d->0"
    print(f"{name} | {k:.3f} | {P:.4f}, {P / P0:.3f}, {Q:.4f} | {Pp:.4f}")
    previous_Q, previous_P = Q, P
    if d == 1.0:
        Q1, P1, k1 = Q, P, k
f_limit = f
print(f"improper energy in the limit = {f_limit:.4f} GJ/m^3")

# At 1 nm: separate polar stiffening from the relaxation of Q
E1, _ = poisson_stack(1.0, P1)
frozen = minimize_scalar(lambda p: improper_energy((Q0, 0, p), k1),
                         bounds=(0, 5), method="bounded",
                         options={"xatol": 1e-9}).x * 0.1 / P0
assert abs(frozen - A / (A + k1)) < 1e-5
assert abs(frozen * (Q1 / Q0)**3 - P1 / P0) < 1e-4
assert abs(g * Q1**3 + E1 - A * P1) < 1e-3
print(f"1 nm: P/P0 with Q frozen = {frozen:.3f}; "
      f"(Q/Q0)^3 = {(Q1 / Q0)**3:.3f}; product = {P1 / P0:.3f}")
print(f"1 nm: internal field g Q^3 = {g * Q1**3:.4f} GV/m; "
      f"depolarizing field = {E1:.4f} GV/m; A P = {A * P1:.4f} GV/m")

# Proper critical thickness located with the Poisson solution
d_c = thickness_for(alpha)


def excess(d):
    return proper_P(-poisson_stack(d, 1.0)[0], alpha, beta) - 1e-3 * P0


d_c_numeric = brentq(excess, 2.0, 50.0, xtol=1e-7)
assert abs(d_c_numeric / d_c - 1) < 1e-4
print(f"proper critical thickness: formula {d_c:.3f} nm, "
      f"numerical {d_c_numeric:.3f} nm")
alpha_strong = 30.0
P_strong = proper_P(kappa_max, alpha_strong, alpha_strong / P0**2)
assert alpha_strong > kappa_max and P_strong > 0.1 * P0
print(f"strong proper, alpha = {alpha_strong} GV m/C: "
      f"P/P0 in the limit = {P_strong / P0:.3f}")

# Curvatures at the undistorted state by finite differences
h = 1e-3
for k in (0.0, kappa_max):
    curv = []
    for i, scale in enumerate((1.0, 1.0, 0.1)):
        v = np.zeros(3)
        v[i] = h / scale
        curv.append((improper_energy(v, k) + improper_energy(-v, k)) / h**2)
    assert np.allclose(curv, [-a, -a, A + k], atol=1e-4)
    fp = lambda P: -(alpha - k) * P**2 / 2 + beta * P**4 / 4
    proper_curv = 2 * fp(h) / h**2
    assert (proper_curv < 0) == (k < alpha)
    print(f"kappa = {k:.3f} GV m/C: curvature along Q = {curv[0]:.3f} "
          f"GJ/m^3, improper P = {curv[2]:.3f}, "
          f"proper P = {proper_curv:.3f} GV m/C")

# General bound for random multiwell intrinsic energies and coupling powers
rng = np.random.default_rng(4)
q = np.linspace(0, 2.5, 251)
p = np.linspace(0, 5, 251)
distorted = 0
for _ in range(150):
    r = rng.normal(size=3) * (2, 2, 1)
    f0 = r[0] * q**2 + r[1] * q**4 + r[2] * q**6 + 0.3 * q**8
    power, stiffness = rng.integers(1, 4), rng.uniform(0.5, 20)
    total = (f0[:, None] - np.outer(q**power, p)
             + stiffness * p[None, :]**2 / 2)
    q_coupled = q[np.argmin(total.min(axis=1))]
    q_clamped = q[np.argmin(f0)]
    assert q_coupled >= q_clamped - 1e-12
    distorted += q_clamped > 0
assert distorted > 30
print(f"random energies: Q >= Q* in all 150 cases, {distorted} with Q* > 0")

# Intrinsic anisotropy: P can vanish by phase rotation while Q survives
w = 0.08
d_rot = thickness_for(g**2 / w - A)
Qa, Pa, _ = ground_state(kappa_formula(1.05 * d_rot), w=w)
Qb, Pb, _ = ground_state(kappa_formula(0.95 * d_rot), w=w)
assert abs(Pa - polar_formula(kappa_formula(1.05 * d_rot), w)[1]) < 1e-4
assert Pb < 1e-4 and abs(Qb - Q_star) < 1e-4
print(f"phase rotation, w = {w} GJ/m^3: threshold {d_rot:.3f} nm")
print(f"  5% thicker: Q = {Qa:.4f}, P = {Pa:.4f} C/m^2; "
      f"5% thinner: Q = {Qb:.4f}, P = {Pb:.4f} C/m^2")

# Exception: a distortion that exists only through its coupling to P
a_t, b_t = -0.1, -0.3
C_threshold = 3 * b_t**2 / (16 * abs(a_t))
G_threshold = (c - C_threshold) / 3
d_t = thickness_for(g**2 / G_threshold - A)
clamped_t = min(improper_energy((x, 0, 0), 0, a_t, b_t)
                for x in np.linspace(0.01, 3, 600))
assert clamped_t > 0
Qc, Pc, _ = ground_state(kappa_formula(1.05 * d_t), a_t, b_t)
Qd, Pd, _ = ground_state(kappa_formula(0.95 * d_t), a_t, b_t)
assert Qc > 0.5 and Pc > 0.01 and Qd < 1e-4 and Pd < 1e-4
print(f"coupling-sustained case, a = {a_t}, b = {b_t} GJ/m^3: "
      f"threshold {d_t:.3f} nm")
print(f"  5% thicker: Q = {Qc:.4f}, P = {Pc:.4f} C/m^2; "
      f"5% thinner: Q = {Qd:.4f}, P = {Pd:.4f} C/m^2")
print("PASS")
```

Output:

```
a, b, c = 2.0, 1.6, 0.4 GJ/m^3; g = 1.0 GV/m; A = 10.0 GV m/C
proper: alpha = 1.0 GV m/C, beta = 63.22 GV m^5/C^3
eps_b = 5.0, eps_layer = 10.0, layers total = 1.0 nm, s = 0.1 nm
largest kappa = 22.588 GV m/C
bulk improper: Q = 1.0794, P = 0.1258 C/m^2, f = -0.5958 GJ/m^3
P clamped to zero: Q* = 1.0000, f = -0.5333 GJ/m^3
d (nm) | kappa (GV m/C) | improper P (C/m^2), P/P0, Q | proper P (C/m^2)
100 | 0.112 | 0.1240, 0.986, 1.0783 | 0.1185
20 | 0.551 | 0.1175, 0.934, 1.0741 | 0.0843
10 | 1.076 | 0.1105, 0.879, 1.0697 | 0.0000
5 | 2.053 | 0.0996, 0.792, 1.0628 | 0.0000
2 | 4.518 | 0.0798, 0.634, 1.0502 | 0.0000
1 | 7.529 | 0.0642, 0.511, 1.0404 | 0.0000
limit d->0 | 22.588 | 0.0326, 0.259, 1.0204 | 0.0000
improper energy in the limit = -0.5496 GJ/m^3
1 nm: P/P0 with Q frozen = 0.570; (Q/Q0)^3 = 0.895; product = 0.511
1 nm: internal field g Q^3 = 1.1261 GV/m; depolarizing field = -0.4837 GV/m; A P = 0.6424 GV/m
proper critical thickness: formula 10.794 nm, numerical 10.794 nm
strong proper, alpha = 30.0 GV m/C: P/P0 in the limit = 0.497
kappa = 0.000 GV m/C: curvature along Q = -2.000 GJ/m^3, improper P = 10.000, proper P = -1.000 GV m/C
kappa = 22.588 GV m/C: curvature along Q = -2.000 GJ/m^3, improper P = 32.588, proper P = 21.588 GV m/C
random energies: Q >= Q* in all 150 cases, 96 with Q* > 0
phase rotation, w = 0.08 GJ/m^3: threshold 4.018 nm
  5% thicker: Q = 1.0004, P = 0.0808 C/m^2; 5% thinner: Q = 1.0000, P = 0.0000 C/m^2
coupling-sustained case, a = -0.1, b = -0.3 GJ/m^3: threshold 3.299 nm
  5% thicker: Q = 1.1662, P = 0.1234 C/m^2; 5% thinner: Q = 0.0000, P = 0.0000 C/m^2
PASS
```
